# Phase-transfer catalysis by extraction, with poisoning by the leaving anion

## Statement

An alkyl halide RX in an organic phase reacts with an anion Y⁻ that is supplied in water. A lipophilic cation Q⁺ carries Y⁻ into the organic phase, and the leaving anion X⁻ competes with Y⁻ for the cation. In the system treated here RX is 1-chlorooctane, Y⁻ is bromide, X⁻ is chloride and Q⁺ is tetraoctylammonium. Let

- $R_0$ be the initial concentration of RX in the organic phase,
- $Y_0$ the initial concentration of Y⁻ in the aqueous phase,
- $Q_0$ the total concentration of Q⁺ in the organic phase,
- $x$ the concentration of product RY in the organic phase at time $t$, with $x=0$ at $t=0$,
- $k$ the second-order rate constant of the displacement in the organic phase,
- $K$ the selectivity of the anion exchange, defined in premise 3.

Under the premises below, for $0\le x<\min(R_0,Y_0)$,

$$\frac{dx}{dt}=kQ_0\,(R_0-x)\,\frac{K(Y_0-x)}{K(Y_0-x)+x}. \tag{1}$$

For $Y_0\neq R_0$ the time needed to reach $x$ follows from

$$kQ_0t=L(R_0)+\frac{R_0L(R_0)-Y_0L(Y_0)}{K\,(Y_0-R_0)},\qquad L(c)=\ln\frac{c}{c-x}. \tag{2}$$

For $Y_0=R_0$ it follows from

$$kQ_0t=L(R_0)+\frac1K\left[\frac{x}{R_0-x}-L(R_0)\right]. \tag{3}$$

As $K\to\infty$ the kinetics become first order in RX. As $K\to0$ the product formed within any fixed time tends to zero.

## Premises

1. **Phases.** The two phases have equal, constant volumes, each is well mixed, and the temperature is constant. RX and RY stay in the organic phase.
2. **Catalyst.** All Q⁺ stays in the organic phase as the ion pairs QY and QX, so that $[\mathrm{QY}]+[\mathrm{QX}]=Q_0$.
3. **Fast exchange.** The exchange $\mathrm{QX_{org}}+\mathrm{Y^-_{aq}}\rightleftharpoons\mathrm{QY_{org}}+\mathrm{X^-_{aq}}$ is at equilibrium at every moment, with a constant concentration quotient
$$K=\frac{[\mathrm{QY}]\,[\mathrm{X^-}]}{[\mathrm{QX}]\,[\mathrm{Y^-}]}.$$
4. **Displacement.** The reaction $\mathrm{RX}+\mathrm{QY}\to\mathrm{RY}+\mathrm{QX}$ is elementary and takes place in the organic phase. Its reverse is left out of (1) to (3) and is restored in a later section.
5. **Aqueous inventory.** The water initially contains no X⁻. The anions held by the catalyst are left out of the aqueous balance, so that $[\mathrm{Y^-}]=Y_0-x$ and $[\mathrm{X^-}]=x$.

The direction of the error made by premise 5 can be derived. Suppose that the catalyst is charged as QY, and write $q=[\mathrm{QX}]$. Conservation of each anion then gives $[\mathrm{X^-}]=x-q$ and $[\mathrm{Y^-}]=Y_0-x+q$. Each differs from its value in premise 5 by $q$, which is at most $Q_0$. For $x>0$ the ratio $[\mathrm{X^-}]/[\mathrm{Y^-}]$ is smaller than $x/(Y_0-x)$. Premise 5 therefore overestimates the poisoned fraction of such a catalyst, and (2) gives an upper bound on the time of the irreversible reaction.

## Proof of the rate law

**Step 1: material balance.** Each displacement consumes one RX and forms one RY, so $[\mathrm{RX}]=R_0-x$. It also exchanges one Y⁻ for one X⁻. Because the volumes are equal, a product concentration $x$ in the organic phase corresponds to a change of the same size in the water, which is the form used in premise 5.

**Step 2: active fraction of the catalyst.** Let $\theta=[\mathrm{QY}]/Q_0$. Premise 2 gives $[\mathrm{QX}]=(1-\theta)Q_0$. Insertion into the definition of $K$ yields

$$K=\frac{\theta\,x}{(1-\theta)(Y_0-x)}.$$

Multiplication by the denominator gives $K(Y_0-x)-\theta K(Y_0-x)=\theta x$. Collecting the terms in $\theta$,

$$\theta=\frac{K(Y_0-x)}{K(Y_0-x)+x},\qquad 1-\theta=\frac{x}{K(Y_0-x)+x}. \tag{4}$$

At $x=0$ the expression gives $\theta=1$. The ratio $(1-\theta)/\theta=x/[K(Y_0-x)]$ increases with $x$, so the active fraction falls as the reaction proceeds. This is the poisoning by the leaving anion.

**Step 3: rate.** By premise 4,

$$\frac{dx}{dt}=k[\mathrm{RX}][\mathrm{QY}]=k(R_0-x)\,\theta Q_0 .$$

Substitution of (4) gives (1).

## Proof of the integrated law

**Step 4: separation of variables.** The right-hand side of (1) is positive for $0\le x<\min(R_0,Y_0)$, so division by it is allowed:

$$kQ_0\,dt=\frac{K(Y_0-x)+x}{K(Y_0-x)(R_0-x)}\,dx
=\left[\frac1{R_0-x}+\frac1K\,\frac{x}{(Y_0-x)(R_0-x)}\right]dx. \tag{5}$$

The first term describes a catalyst that is entirely in the form QY. The second term is the delay caused by poisoning.

**Step 5: partial fractions.** For $Y_0\ne R_0$ set

$$\frac{x}{(Y_0-x)(R_0-x)}=\frac{A}{R_0-x}+\frac{B}{Y_0-x}.$$

Multiplying out gives $x=A(Y_0-x)+B(R_0-x)$. Setting $x=R_0$ gives $A=R_0/(Y_0-R_0)$. Setting $x=Y_0$ gives $B=-Y_0/(Y_0-R_0)$.

**Step 6: integration.** For $c=R_0$ or $c=Y_0$,

$$\int_0^x\frac{dx'}{c-x'}=\ln\frac{c}{c-x}=L(c).$$

The integral of the poisoning term, without its factor $1/K$, is therefore

$$G(x)=\int_0^x\frac{x'\,dx'}{(Y_0-x')(R_0-x')}=\frac{R_0L(R_0)-Y_0L(Y_0)}{Y_0-R_0}. \tag{6}$$

Integrating (5) from $x=0$ at $t=0$ gives $kQ_0t=L(R_0)+G(x)/K$, which is (2).

**Step 7: equal initial concentrations.** For $Y_0=R_0$ the integrand of $G$ is

$$\frac{x}{(R_0-x)^2}=\frac{R_0}{(R_0-x)^2}-\frac1{R_0-x}.$$

Its integral from zero is $x/(R_0-x)-L(R_0)$, which gives (3).

**Step 8: one value of $x$ for each time.** The integrand in (5) is positive, so $t$ increases strictly with $x$. As $x$ approaches $\min(R_0,Y_0)$, the denominator in (5) tends to zero while the numerator stays positive, and the integral diverges. Hence every $t\ge0$ belongs to one $x$ below $\min(R_0,Y_0)$, and the limiting reagent is used up as $t\to\infty$. ∎

## Consequences

**Delay by poisoning.** At fixed $x$, the time is linear in $1/K$:

$$t=\frac{L(R_0)}{kQ_0}+\frac{G(x)}{K\,kQ_0}. \tag{7}$$

The delay is positive for $x>0$, because the integrand of $G$ is positive there.

**Large selectivity.** For fixed $x<\min(R_0,Y_0)$ the last term of (7) vanishes as $K\to\infty$. What remains is $kQ_0t=L(R_0)$, or

$$x=R_0\left(1-e^{-kQ_0t}\right).$$

This is first-order decay of RX with the rate constant $kQ_0$. If $Y_0<R_0$, it holds while $x<Y_0$, since the supply of Y⁻ then ends the reaction.

**Small selectivity.** In (6) both factors of the denominator are at most their initial values, so the integrand is at least $x'/(R_0Y_0)$. Therefore

$$G(x)\ge\frac{x^2}{2R_0Y_0}.$$

Equation (7) also gives $G(x)\le K\,kQ_0t$, because $L(R_0)\ge0$. Together these inequalities yield

$$x\le\sqrt{2K R_0Y_0\,kQ_0t}. \tag{8}$$

At fixed $t$ the bound tends to zero with $K$, which is the stall. The initial rate $kQ_0R_0$ does not depend on $K$, so the stall comes from the first X⁻ released.

The bound is also the limiting law. As $K\to0$ at fixed $t>0$, (8) forces $x\to0$. Then $L(R_0)\to0$ and $G(x)/x^2\to1/(2R_0Y_0)$, so (7) gives

$$\frac{x}{\sqrt K}\to\sqrt{2R_0Y_0\,kQ_0t}.$$

## Reverse displacement

Let the reverse reaction $\mathrm{RY}+\mathrm{QX}\to\mathrm{RX}+\mathrm{QY}$ have the rate constant $k'>0$, and let $\rho=k'/k$. Its rate is $k'x(1-\theta)Q_0$. Subtracting this from (1) and using (4),

$$\frac{dx}{dt}=kQ_0\,\frac{K(Y_0-x)(R_0-x)-\rho x^2}{K(Y_0-x)+x}. \tag{9}$$

The net rate vanishes at a concentration $x_1$ that satisfies

$$\frac{x_1^2}{(Y_0-x_1)(R_0-x_1)}=\frac K\rho .$$

For $\rho\neq K$ the numerator of (9) is the quadratic

$$P(x)=(K-\rho)x^2-K(Y_0+R_0)x+KY_0R_0=(K-\rho)(x_1-x)(x_2-x),$$

with the roots

$$x_{1,2}=\frac{K(Y_0+R_0)\mp\sqrt{K^2(Y_0+R_0)^2-4K(K-\rho)Y_0R_0}}{2(K-\rho)}. \tag{10}$$

The upper sign belongs to $x_1$. Since $P(0)>0$ and $P(\min(R_0,Y_0))<0$, one root lies between zero and $\min(R_0,Y_0)$. The other lies above $\min(R_0,Y_0)$ if $K>\rho$ and is negative if $K<\rho$. In both cases (10) assigns $x_1$ to the root between zero and $\min(R_0,Y_0)$, and a reaction that starts at $x=0$ approaches this value.

Write the denominator of (9) as $N(x)=KY_0+(1-K)x$. Partial fractions give

$$\frac{N(x)}{(x_1-x)(x_2-x)}=\frac1{x_2-x_1}\left[\frac{N(x_1)}{x_1-x}-\frac{N(x_2)}{x_2-x}\right].$$

Integration from zero to $x<x_1$ yields

$$kQ_0t=\frac{1}{(K-\rho)(x_2-x_1)}\left[N(x_1)\ln\frac{x_1}{x_1-x}-N(x_2)\ln\frac{x_2}{x_2-x}\right]. \tag{11}$$

If $\rho$ is set to zero and $Y_0\ne R_0$, the roots are $R_0$ and $Y_0$. With $N(R_0)=K(Y_0-R_0)+R_0$ and $N(Y_0)=Y_0$, (11) becomes (2). The right-hand side of (11) does not change when the two roots are interchanged, so their order is immaterial.

For $x>0$ the reverse reaction lowers the rate (9) below (1). Equation (2) thus gives a lower bound on the time that (11) assigns to the same $x$.

## Numerical illustration

Consider a model of 1-chlorooctane with aqueous bromide and tetraoctylammonium. The initial concentrations are $R_0=$ 1000 mol/m³ of 1-chlorooctane and $Y_0=$ 2000 mol/m³ of bromide, with $Q_0=$ 20 mol/m³ of catalyst. The selectivity $K=$ 2 and the rate constants $k=$ 5 × 10⁻⁶ m³/(mol s) and $k'=$ 4 × 10⁻⁶ m³/(mol s) are assumed. The time sought is that at which half of the 1-chlorooctane has been converted, $x=$ 500 mol/m³.

The two logarithms are $L(R_0)=$ 0.6931 and $L(Y_0)=$ 0.2877, and (6) gives $G=$ 0.1178. The first-order rate constant is $kQ_0=$ 1.00 × 10⁻⁴ s⁻¹. By (4), the active fraction of the catalyst has fallen from 1 to 0.857 at this conversion.

| Contribution or model | Time in s |
|---|---|
| First-order term, $L(R_0)/(kQ_0)$ | 6931 |
| Delay by chloride poisoning, $G/(K\,kQ_0)$ | 589 |
| Irreversible model, equation (2) | 7520 |
| Model with reverse displacement, equation (11) | 7870 |

With the reverse reaction included, (10) gives a final product concentration of $x_1=$ 792 mol/m³, which lies above the chosen $x$. In this model, half conversion therefore takes 7520 s if the displacement is irreversible and 7870 s if the assumed reverse reaction takes part.